# Full Bunching of N Identical Photons in a Linear Interferometer: test program

```python
"""Full bunching of N photons in a passive linear interferometer.

Result under test: with one photon in each of N input ports,
    P_identical(all in output k) = N! * product_j |U[k, j]|^2
    P_distinguishable(all in k)  =      product_j |U[k, j]|^2
so their ratio is N! whenever no U[k, j] vanishes.
U[k, j] is the amplitude from input j to output k. A lossy chip has a
transfer matrix T that is a block of a larger unitary matrix.
For general wave packets f_j arriving at k, the probability is the
permanent of the Gram matrix G[i, j] = <f_i|f_j>.
The independent check evolves Fock states with a many-photon Hamiltonian.
"""
from collections import Counter
from itertools import combinations_with_replacement, permutations, product
from math import factorial, sqrt, pi, log
import numpy as np
from scipy import constants as const
from scipy.linalg import schur
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import expm_multiply

rng = np.random.default_rng(7)


def random_unitary(size):
    z = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return np.linalg.qr(z)[0]


def generator(unitary):
    """Hermitian h with unitary = exp(-i h)."""
    triangle, vectors = schur(unitary, output="complex")
    angles = -np.angle(np.diag(triangle))
    return (vectors * angles) @ vectors.conj().T


def evolve(unitaries, photons):
    """Evolve photons = [(port, internal vector), ...] in Fock space.

    unitaries[s] acts on the ports for internal label s.
    A mode is numbered label * ports + port.
    """
    ports = len(unitaries[0])
    labels = len(unitaries)
    hams = [generator(u) for u in unitaries]
    states = list(combinations_with_replacement(
        range(ports * labels), len(photons)))
    index = {state: i for i, state in enumerate(states)}
    rows, cols, values = [], [], []
    for col, state in enumerate(states):
        for mode, number in Counter(state).items():
            rest = list(state)
            rest.remove(mode)
            label, source = divmod(mode, ports)
            for target in range(ports):
                new_mode = label * ports + target
                new_state = tuple(sorted(rest + [new_mode]))
                factor = sqrt(number * (rest.count(new_mode) + 1))
                rows.append(index[new_state])
                cols.append(col)
                values.append(hams[label][target, source] * factor)
    size = len(states)
    hamiltonian = csr_matrix((values, (rows, cols)), shape=(size, size))
    amplitudes = {(): 1.0 + 0j}
    for port, vector in photons:
        updated = {}
        for state, amplitude in amplitudes.items():
            for label, component in enumerate(vector):
                if component == 0:
                    continue
                mode = label * ports + port
                new_state = tuple(sorted(state + (mode,)))
                term = amplitude * component * sqrt(state.count(mode) + 1)
                updated[new_state] = updated.get(new_state, 0) + term
        amplitudes = updated
    psi = np.zeros(size, complex)
    for state, amplitude in amplitudes.items():
        psi[index[state]] = amplitude
    psi /= np.linalg.norm(psi)
    probabilities = abs(expm_multiply(-1j * hamiltonian, psi)) ** 2
    assert abs(probabilities.sum() - 1) < 1e-9
    return states, probabilities, ports


def count_probability(result, port, count):
    states, probabilities, ports = result
    return sum(p for state, p in zip(states, probabilities)
               if sum(m % ports == port for m in state) == count)


def run_identical(unitary, inputs):
    return evolve([unitary], [(j, [1.0]) for j in inputs])


def run_distinguishable(unitary, number):
    return evolve([unitary] * number,
                  [(j, np.eye(number)[j]) for j in range(number)])


def permanent(matrix):
    size = len(matrix)
    return sum(np.prod([matrix[i, p[i]] for i in range(size)])
               for p in permutations(range(size)))


# Random and balanced interferometers, all from Fock-space evolution
balanced_rows = []
for n in (2, 3, 4):
    grid = np.outer(np.arange(n), np.arange(n))
    fourier = np.exp(2j * pi * grid / n) / sqrt(n)
    for kind, matrix in (("random", random_unitary(n)),
                         ("balanced", fourier)):
        same = run_identical(matrix, range(n))
        different = run_distinguishable(matrix, n)
        for k in range(n):
            p_same = count_probability(same, k, n)
            p_diff = count_probability(different, k, n)
            weight = np.prod(abs(matrix[k]) ** 2)
            assert np.isclose(p_same, factorial(n) * weight,
                              rtol=1e-7, atol=1e-13)
            assert np.isclose(p_diff, weight, rtol=1e-7, atol=1e-13)
            assert p_same <= factorial(n) / n**n + 1e-10
        if kind == "balanced":
            assert np.isclose(p_same, factorial(n) / n**n, rtol=1e-8)
            balanced_rows.append((n, p_same, p_diff))

# A blocked path gives zero for both kinds of photon
blocked = np.eye(3, dtype=complex)
blocked[:2, :2] = random_unitary(2)
assert count_probability(run_identical(blocked, range(3)), 0, 3) < 1e-18
assert count_probability(run_distinguishable(blocked, 3), 0, 3) < 1e-18

# Partly overlapping photons in a label-dependent interferometer
label_unitaries = [random_unitary(4) for _ in range(3)]
vectors = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
vectors /= np.linalg.norm(vectors, axis=1)[:, None]
partial = evolve(label_unitaries, list(enumerate(vectors)))
for k in range(4):
    arriving = np.array([[label_unitaries[s][k, j] * vectors[j, s]
                          for s in range(3)] for j in range(3)])
    gram = arriving.conj() @ arriving.T
    p_gram = permanent(gram).real
    assert np.isclose(count_probability(partial, k, 3), p_gram, rtol=1e-7)
    assert p_gram < 6 * np.prod(np.diag(gram).real)

# Example: round parameters in the rough range of silicon photonic chips
N_PHOTONS = 3
wavelength_nm = 1550.0
bandwidth_nm = 0.10
cross_power = [0.50, 0.45, 0.55, 0.40, 0.60, 0.50]
arms_um = np.array([[0, 12, 31, 7], [18, 0, 9, 26], [5, 22, 0, 14]], float)
input_loss_db = np.array([1.0, 1.5, 2.0, 1.2])
common_loss_db = 2.0
phase_index, group_index = 2.4, 4.2
coupler_slope = 0.004
omega0 = 2 * pi * const.c / (wavelength_nm * 1e-9)
bandwidth_hz = const.c * bandwidth_nm * 1e-9 / (wavelength_nm * 1e-9) ** 2
sigma = 2 * pi * bandwidth_hz / (2 * sqrt(2 * log(2)))


def chip(detuning=0.0, stretch=1.0):
    """Transfer matrix at angular-frequency detuning in rad/s."""
    shift_nm = -wavelength_nm * detuning / omega0
    pairs = [[(0, 1), (2, 3)], [(1, 2)], [(0, 1), (2, 3)], [(1, 2)]]
    matrix = np.diag(10 ** (-input_loss_db / 20)).astype(complex)
    coupler = 0
    for layer, layer_pairs in enumerate(pairs):
        for a, b in layer_pairs:
            angle = np.arcsin(sqrt(cross_power[coupler]))
            angle *= 1 + coupler_slope * shift_nm
            mix = np.eye(4, dtype=complex)
            mix[a, a] = mix[b, b] = np.cos(angle)
            mix[a, b] = mix[b, a] = 1j * np.sin(angle)
            matrix = mix @ matrix
            coupler += 1
        if layer < len(arms_um):
            seconds = stretch * arms_um[layer] * 1e-6 / const.c
            phase = (phase_index * omega0 + group_index * detuning) * seconds
            matrix = np.exp(1j * phase)[:, None] * matrix
    return matrix * 10 ** (-common_loss_db / 20)


transfer = chip()
left, singular, right = np.linalg.svd(transfer)
leak = np.sqrt(1 - singular**2)
loss_out = (left * leak) @ left.conj().T
loss_in = (right.conj().T * leak) @ right
dilated = np.block([[transfer, loss_out], [loss_in, -transfer.conj().T]])
assert np.allclose(dilated.conj().T @ dilated, np.eye(8), atol=1e-12)
chip_same = run_identical(dilated, range(3))
chip_diff = run_distinguishable(dilated, 3)
p_id = np.array([count_probability(chip_same, k, 3) for k in range(4)])
p_di = np.array([count_probability(chip_diff, k, 3) for k in range(4)])
weights = np.prod(abs(transfer[:, :3]) ** 2, axis=1)
assert np.allclose(p_id, 6 * weights, rtol=1e-6, atol=1e-13)
assert np.allclose(p_di, weights, rtol=1e-6, atol=1e-13)
best = int(np.argmax(p_id))
transmission = abs(transfer[best, :3]) ** 2

# Spectral effects from quadrature over the photon spectrum
omega = np.linspace(-8 * sigma, 8 * sigma, 801)
step = omega[1] - omega[0]


def packet(offset=0.0, delay=0.0):
    shape = np.exp(-(omega - offset) ** 2 / (4 * sigma**2))
    shape = shape / sqrt(np.sum(shape**2) * step)
    return shape * np.exp(1j * omega * delay)


def packet_ratio(packets):
    gram = packets.conj() @ packets.T * step
    return permanent(gram).real / np.prod(np.diag(gram).real)


def chip_ratio(stretch):
    row = np.array([chip(w, stretch)[best, :3] for w in omega]).T
    return packet_ratio(row * packet())


ratio_chip = chip_ratio(1.0)
long_factor = 200.0
ratio_long = chip_ratio(long_factor)
assert ratio_long < ratio_chip <= 6 + 1e-9
source_shift_nm = np.array([0.0, 0.010, -0.005])
source_delay_ps = np.array([0.0, 3.0, -2.0])
offsets = -omega0 * source_shift_nm / wavelength_nm
delays = source_delay_ps * 1e-12
sources = np.array([packet(o, d) for o, d in zip(offsets, delays)])
ratio_sources = packet_ratio(sources)
overlaps = abs(sources.conj() @ sources.T * step) ** 2
for i, j in ((0, 1), (0, 2), (1, 2)):
    exponent = (sigma * (delays[i] - delays[j])) ** 2
    exponent += (offsets[i] - offsets[j]) ** 2 / (4 * sigma**2)
    assert np.isclose(overlaps[i, j], np.exp(-exponent), rtol=1e-8)

# Mixed photons with a geometric spectrum of orthogonal modes
purity = 0.92
mu = (1 - purity) / (1 + purity)
mode_weights = (1 - mu) * mu ** np.arange(10)
trace2, trace3 = np.sum(mode_weights**2), np.sum(mode_weights**3)
ratio_mixed = 1 + 3 * trace2 + 2 * trace3
label_average = 0.0
for labels in product(range(10), repeat=3):
    same_label = np.equal.outer(labels, labels).astype(float)
    label_average += np.prod(mode_weights[list(labels)]) * \
        permanent(same_label)
assert abs(trace2 - purity) < 1e-10
assert np.isclose(ratio_mixed, label_average, rtol=1e-10)


# Double pairs: one source delivers two photons, to first order
def independent_count(numbers, chances, count):
    series = np.array([1.0])
    for number, chance in zip(numbers, chances):
        for _ in range(number):
            series = np.convolve(series, [1 - chance, chance])
    return series[count]


small = random_unitary(3)
double_test = evolve([small] * 3, [(j, np.eye(3)[j]) for j in (0, 0, 1, 2)])
assert np.isclose(count_probability(double_test, 1, 3),
                  independent_count((2, 1, 1), abs(small[1]) ** 2, 3),
                  rtol=1e-7)
pair_parameter, herald_efficiency = 0.01, 0.50
double_weight = pair_parameter * (2 - herald_efficiency)
pair_n = np.arange(60)
pair_p = (1 - pair_parameter) * pair_parameter**pair_n
herald_p = pair_p * (1 - (1 - herald_efficiency) ** pair_n)
assert np.isclose(herald_p[2] / herald_p[1], double_weight, rtol=1e-12)
double_same, double_diff = p_id[best], p_di[best]
for extra in range(3):
    run = run_identical(dilated, [0, 1, 2, extra])
    numbers = [1 + (j == extra) for j in range(3)]
    double_same += double_weight * count_probability(run, best, 3)
    double_diff += double_weight * independent_count(
        numbers, transmission, 3)
ratio_double = double_same / double_diff

# Dark counts, event rates, nonlinear response and thermal photons
dark_rate_hz, window_ns = 100.0, 1.0
dark_probability = dark_rate_hz * window_ns * 1e-9
two_same = count_probability(chip_same, best, 2)
two_diff = count_probability(chip_diff, best, 2)
ratio_dark = (p_id[best] + dark_probability * two_same) / (
    p_di[best] + dark_probability * two_diff)
pulse_rate_mhz = 100.0
triple_rate = pulse_rate_mhz * 1e6 * herald_p.sum() ** 3
duration = 2 * log(2) / pi / bandwidth_hz
photon_power = const.hbar * omega0 / duration
kerr_per_w_m, tpa_per_w_m, chip_length_mm = 200.0, 50.0, 5.0
power_length = 2 * (N_PHOTONS - 1) * photon_power * chip_length_mm * 1e-3
kerr_phase = kerr_per_w_m * power_length
tpa_loss = tpa_per_w_m * power_length
temperature_k = 300.0
thermal = 1 / np.expm1(const.hbar * omega0 / (const.k * temperature_k))

print("Balanced N-port: all photons in one chosen output")
for n, p_same, p_diff in balanced_rows:
    print(f" N={n}: identical {p_same:.6f}, distinguishable {p_diff:.6f},"
          f" ratio {p_same / p_diff:.6f}")
print(f"Wavelength {wavelength_nm:.0f} nm, bandwidth FWHM {bandwidth_nm} nm")
print(f"Bandwidth {bandwidth_hz / 1e9:.3f} GHz, sigma {sigma:.4e} rad/s")
print(f"Photon duration FWHM {duration * 1e12:.2f} ps")
print("Coupler cross powers", cross_power)
for layer, lengths in enumerate(arms_um, 1):
    print(f"Extra arm lengths, layer {layer}: {lengths} um")
print(f"Phase index {phase_index}, group index {group_index}")
print(f"Coupler angle slope {100 * coupler_slope:.2f} percent/nm")
print(f"Input losses {input_loss_db} dB; common loss {common_loss_db} dB")
print("Chip, photons in inputs 1, 2, 3; all three in output k")
for k in range(4):
    print(f" k={k + 1}: identical {p_id[k]:.5e}, distinguishable"
          f" {p_di[k]:.5e}, ratio {p_id[k] / p_di[k]:.6f}")
print(f"Output with most bunching: {best + 1}")
print("Its single-photon transmissions",
      " ".join(f"{q:.6f}" for q in transmission))
print(f"Pair parameter {pair_parameter}, herald eff. {herald_efficiency}")
print(f"Pulse rate {pulse_rate_mhz:.0f} MHz; herald probability per source"
      f" {herald_p.sum():.6f}")
print(f"Heralded triples {triple_rate:.3f} per s")
print(f"Bunched events per hour if each source gives one photon: identical"
      f" {3600 * triple_rate * p_id[best]:.2f}, distinguishable"
      f" {3600 * triple_rate * p_di[best]:.2f}")
print("Neglected effects, each alone, at that output")
print(f"Chip dispersion: ratio {ratio_chip:.6f},"
      f" shortfall from 6: {6 - ratio_chip:.2e}")
print(f"Arm differences x{long_factor:.0f} (longest"
      f" {arms_um.max() * long_factor / 1000:.1f} mm): ratio"
      f" {ratio_long:.4f}")
print(f"Source wavelength offsets {source_shift_nm} nm")
print(f"Source delays {source_delay_ps} ps")
print(f"Squared overlaps 12, 13, 23: {overlaps[0, 1]:.5f}"
      f" {overlaps[0, 2]:.5f} {overlaps[1, 2]:.5f}")
print(f"Source mismatch: ratio {ratio_sources:.4f}")
print(f"Purity {purity}, Tr rho^3 {trace3:.5f}: ratio {ratio_mixed:.4f}")
print(f"Double-to-single pair weight {double_weight:.4f}:"
      f" ratio {ratio_double:.4f}")
print(f"Dark counts {dark_rate_hz:.0f} per s, window {window_ns} ns:"
      f" ratio change {ratio_dark - p_id[best] / p_di[best]:.2e}")
print(f"Kerr {kerr_per_w_m:.0f} and two-photon absorption"
      f" {tpa_per_w_m:.0f} per W per m, length {chip_length_mm} mm")
print(f"Kerr phase {kerr_phase:.2e} rad; absorption {tpa_loss:.2e}")
print(f"Thermal photons per mode at {temperature_k:.0f} K: {thermal:.2e}")
print("checks complete")
```

Running it gives:

```
Balanced N-port: all photons in one chosen output
 N=2: identical 0.500000, distinguishable 0.250000, ratio 2.000000
 N=3: identical 0.222222, distinguishable 0.037037, ratio 6.000000
 N=4: identical 0.093750, distinguishable 0.003906, ratio 24.000000
Wavelength 1550 nm, bandwidth FWHM 0.1 nm
Bandwidth 12.478 GHz, sigma 3.3295e+10 rad/s
Photon duration FWHM 35.36 ps
Coupler cross powers [0.5, 0.45, 0.55, 0.4, 0.6, 0.5]
Extra arm lengths, layer 1: [ 0. 12. 31.  7.] um
Extra arm lengths, layer 2: [18.  0.  9. 26.] um
Extra arm lengths, layer 3: [ 5. 22.  0. 14.] um
Phase index 2.4, group index 4.2
Coupler angle slope 0.40 percent/nm
Input losses [1.  1.5 2.  1.2] dB; common loss 2.0 dB
Chip, photons in inputs 1, 2, 3; all three in output k
 k=1: identical 9.40256e-03, distinguishable 1.56709e-03, ratio 6.000000
 k=2: identical 3.90557e-04, distinguishable 6.50929e-05, ratio 6.000000
 k=3: identical 1.08412e-02, distinguishable 1.80687e-03, ratio 6.000000
 k=4: identical 7.30061e-03, distinguishable 1.21677e-03, ratio 6.000000
Output with most bunching: 3
Its single-photon transmissions 0.067953 0.213216 0.124708
Pair parameter 0.01, herald eff. 0.5
Pulse rate 100 MHz; herald probability per source 0.005025
Heralded triples 12.689 per s
Bunched events per hour if each source gives one photon: identical 495.25, distinguishable 82.54
Neglected effects, each alone, at that output
Chip dispersion: ratio 5.999725, shortfall from 6: 2.75e-04
Arm differences x200 (longest 6.2 mm): ratio 1.5697
Source wavelength offsets [ 0.     0.01  -0.005] nm
Source delays [ 0.  3. -2.] ps
Squared overlaps 12, 13, 23: 0.97644 0.99213 0.94280
Source mismatch: ratio 5.8227
Purity 0.92, Tr rho^3 0.88020: ratio 5.5204
Double-to-single pair weight 0.0150: ratio 5.5689
Dark counts 100 per s, window 1.0 ns: ratio change -1.10e-05
Kerr 200 and two-photon absorption 50 per W per m, length 5.0 mm
Kerr phase 1.45e-08 rad; absorption 3.62e-09
Thermal photons per mode at 300 K: 3.65e-14
checks complete
```
